# Minimum Channel Length for Limited Source-Drain Tunnelling Through a Rectangular Barrier: a program that tests the result

```python
"""Minimum channel length for a prescribed source-drain transmission.

Result under test, for 0 < E < U and 0 < T0 < 1:
  L_min = arcsinh(sqrt(4 E (U-E) (1/T0 - 1) / U^2)) / kappa
  kappa = sqrt(2 m (U-E)) / hbar
E: electron energy from the lead band edge; U: barrier height;
m: transport mass, equal in leads and channel; T0: allowed transmission.
The independent road integrates the Schroedinger equation numerically
and finds the threshold length by root search.
Internal units: eV, nm, electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HBAR2_OVER_ME = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2


def wave_number(mass, energy):
    return np.sqrt(2 * mass * energy / HBAR2_OVER_ME)


def minimum_length(mass, barrier, energy, allowed):
    kappa = wave_number(mass, barrier - energy)
    argument = 4 * energy * (barrier - energy) * (1 / allowed - 1) / barrier**2
    return np.arcsinh(np.sqrt(argument)) / kappa


def integrated_amplitudes(mass, barrier, energy, length, transverse=0.0):
    """Incident and reflected amplitudes for a unit wave at the drain."""
    k = wave_number(mass, energy - transverse)
    curvature = 2 * mass * (barrier + transverse - energy) / HBAR2_OVER_ME

    def backwards(distance, state):
        psi, slope = state
        return [-slope, -curvature * psi]

    solution = solve_ivp(backwards, (0, length), [1 + 0j, 1j * k],
                         method="DOP853", rtol=1e-11, atol=1e-12)
    assert solution.success
    psi, slope = solution.y[:, -1]
    return (psi + slope / (1j * k)) / 2, (psi - slope / (1j * k)) / 2


def integrated_transmission(mass, barrier, energy, length, transverse=0.0):
    incident, _ = integrated_amplitudes(mass, barrier, energy, length, transverse)
    return 1 / abs(incident)**2


def searched_length(mass, barrier, energy, allowed, upper=30.0):
    def mismatch(length):
        value = integrated_transmission(mass, barrier, energy, length)
        return np.log(value / allowed)
    return brentq(mismatch, 1e-3, upper, xtol=1e-11, rtol=1e-12)


mass, barrier, energy, allowed = 0.2, 0.4, 0.1, 1e-6
k = wave_number(mass, energy)
kappa = wave_number(mass, barrier - energy)
length = minimum_length(mass, barrier, energy, allowed)
shape = 16 * energy * (barrier - energy) / barrier**2
opaque_length = np.log(shape / allowed) / (2 * kappa)
exponential_length = np.log(1 / allowed) / (2 * kappa)

# Matching amplitudes and current conservation, at a moderate length.
short = 1.0
incident, reflected = integrated_amplitudes(mass, barrier, energy, short)
incident_formula = (np.cosh(kappa * short)
                    + 0.5j * (kappa / k - k / kappa) * np.sinh(kappa * short))
reflected_formula = -0.5j * (k / kappa + kappa / k) * np.sinh(kappa * short)
assert abs(incident - incident_formula) < 1e-8
assert abs(reflected - reflected_formula) < 1e-8
assert abs(abs(incident)**2 - abs(reflected)**2 - 1) < 1e-8

# Closed transmission formula over transparent and opaque cases.
for test_energy in (0.03, 0.2, 0.37):
    for test_length in (0.3, 2.0, 6.0):
        decay = wave_number(mass, barrier - test_energy)
        ratio = barrier**2 / (4 * test_energy * (barrier - test_energy))
        formula = 1 / (1 + ratio * np.sinh(decay * test_length)**2)
        numeric = integrated_transmission(mass, barrier, test_energy, test_length)
        assert abs(numeric / formula - 1) < 1e-7

# Threshold lengths for masses, energies and prescribed transmissions.
mass_values = (0.05, 0.1, 0.2, 0.5, 1.0)
energy_values = (0.02, 0.1, 0.2, 0.3, 0.38)
allowed_values = (0.5, 1e-2, 1e-4, 1e-6, 1e-8)
mass_searched = [searched_length(m, barrier, energy, allowed) for m in mass_values]
mass_lengths = [minimum_length(m, barrier, energy, allowed) for m in mass_values]
energy_searched = [searched_length(mass, barrier, e, allowed) for e in energy_values]
energy_lengths = [minimum_length(mass, barrier, e, allowed) for e in energy_values]
allowed_searched = [searched_length(mass, barrier, energy, t) for t in allowed_values]
allowed_lengths = [minimum_length(mass, barrier, energy, t) for t in allowed_values]
assert np.allclose(mass_searched, mass_lengths, rtol=1e-7, atol=0)
assert np.allclose(energy_searched, energy_lengths, rtol=1e-7, atol=0)
assert np.allclose(allowed_searched, allowed_lengths, rtol=1e-7, atol=0)
searched = mass_searched[mass_values.index(mass)]

# Inverse-square-root mass scaling, from searched lengths alone.
scaled = np.array(mass_searched) * np.sqrt(mass_values)
assert np.ptp(scaled) / scaled.mean() < 1e-7

# Transmission falls with length and rises with energy.
length_scan = [integrated_transmission(mass, barrier, energy, x)
               for x in np.linspace(0.2, 8, 25)]
energy_scan = [integrated_transmission(mass, barrier, e, length)
               for e in np.linspace(0.005, 0.395, 30)]
assert np.all(np.diff(length_scan) < 0)
assert np.all(np.diff(energy_scan) > 0)

# Oblique incidence at fixed total energy, with isotropic mass.
angles = (0, 30, 60)
angle_transmissions = []
for angle in angles:
    transverse = energy * np.sin(np.radians(angle))**2
    angle_transmissions.append(
        integrated_transmission(mass, barrier, energy, length, transverse))
assert np.all(np.diff(angle_transmissions) < 0)

# Opaque limit: leading error and length cost of one decade.
test_allowed = 1e-3
test_opaque = np.log(shape / test_allowed) / (2 * kappa)
test_searched = searched_length(mass, barrier, energy, test_allowed)
actual_error = kappa * (test_searched - test_opaque)
predicted_error = test_allowed * (1 / shape - 0.5)
assert abs(actual_error / predicted_error - 1) < 0.01
decade_cost = np.log(10) / (2 * kappa)
next_decade = searched_length(mass, barrier, energy, allowed / 10)
assert abs(next_decade - searched - decade_cost) < 1e-6

# Exact criterion for failure of the exponential-only length.
outcomes = []
for fraction, target in ((0.03, 1e-6), (0.05, 1e-6), (0.03, 0.5),
                         (0.05, 0.5), (0.5, 1e-6), (0.96, 1e-6)):
    test_energy = fraction * barrier
    decay = wave_number(mass, barrier - test_energy)
    estimate = np.log(1 / target) / (2 * decay)
    too_short = integrated_transmission(mass, barrier, test_energy, estimate) > target
    predicted = 16 * fraction * (1 - fraction) > 1 - target
    assert too_short == predicted
    outcomes.append(bool(too_short))
assert True in outcomes and False in outcomes
exponential_transmission = integrated_transmission(
    mass, barrier, energy, exponential_length)
half_width = np.sqrt(1 - (1 - allowed) / 4) / 2

# Barrier-top limit, solved numerically at E = U.
top_length = np.sqrt(2 * HBAR2_OVER_ME * (1 / allowed - 1) / (mass * barrier))
top_searched = searched_length(mass, barrier, barrier, allowed, upper=5000.0)
assert abs(top_searched / top_length - 1) < 1e-7

# Smallest mass admissible for a fixed channel length.
fixed_length = 5.0
inverse_sinh = np.arcsinh(np.sqrt(shape * (1 / allowed - 1) / 4))
minimum_mass = (HBAR2_OVER_ME * inverse_sinh**2
                / (2 * (barrier - energy) * fixed_length**2))
at_minimum_mass = integrated_transmission(minimum_mass, barrier, energy, fixed_length)
assert abs(at_minimum_mass / allowed - 1) < 1e-6
original_at_fixed = integrated_transmission(mass, barrier, energy, fixed_length)

print(f"transport mass = {mass:.2f} electron masses")
print(f"barrier height U = {barrier:.2f} eV")
print(f"highest blocked energy E = {energy:.2f} eV")
print(f"allowed transmission T0 = {allowed:.1e} (no unit)")
print(f"hbar^2/electron mass = {HBAR2_OVER_ME:.6f} eV nm^2")
print(f"lead wave number k = {k:.4f} nm^-1")
print(f"decay constant kappa = {kappa:.4f} nm^-1")
print(f"factor 16E(U-E)/U^2 = {shape:.4f} (no unit)")
print(f"arcsinh value kappa*L_min = {inverse_sinh:.4f} (no unit)")
print(f"L_min, formula = {length:.4f} nm")
print(f"L_min, formula = {length * 10:.3f} angstrom")
print(f"L_min, numerical search = {searched:.4f} nm")
print(f"opaque-limit length = {opaque_length:.4f} nm")
print(f"exponential-only length = {exponential_length:.4f} nm")
print(f"T at exponential-only length = {exponential_transmission:.3e} (no unit)")
print(f"length per decade = {decade_cost:.4f} nm")
print(f"exponential-only too short from E/U = {0.5 - half_width:.4f} (no unit)")
print(f"exponential-only too short up to E/U = {0.5 + half_width:.4f} (no unit)")
for value, result in zip(mass_values, mass_lengths):
    print(f"mass {value:.2f} electron masses: L_min = {result:.3f} nm")
for value, result in zip(energy_values, energy_lengths):
    print(f"energy {value:.2f} eV: L_min = {result:.3f} nm")
print(f"barrier-top limit E = U: L_min = {top_length:.1f} nm")
for value, result in zip(allowed_values, allowed_lengths):
    print(f"allowed T0 {value:.1e}: L_min = {result:.3f} nm")
for value, result in zip(angles, angle_transmissions):
    print(f"angle {value} degrees at L_min: T = {result:.3e} (no unit)")
print(f"fixed channel length = {fixed_length:.1f} nm")
print(f"T at fixed length, original mass = {original_at_fixed:.3e} (no unit)")
print(f"minimum mass at fixed length = {minimum_mass:.4f} electron masses")
print("all good")
```

Printed output:

```
transport mass = 0.20 electron masses
barrier height U = 0.40 eV
highest blocked energy E = 0.10 eV
allowed transmission T0 = 1.0e-06 (no unit)
hbar^2/electron mass = 0.076200 eV nm^2
lead wave number k = 0.7245 nm^-1
decay constant kappa = 1.2549 nm^-1
factor 16E(U-E)/U^2 = 3.0000 (no unit)
arcsinh value kappa*L_min = 7.4571 (no unit)
L_min, formula = 5.9423 nm
L_min, formula = 59.423 angstrom
L_min, numerical search = 5.9423 nm
opaque-limit length = 5.9423 nm
exponential-only length = 5.5046 nm
T at exponential-only length = 3.000e-06 (no unit)
length per decade = 0.9174 nm
exponential-only too short from E/U = 0.0670 (no unit)
exponential-only too short up to E/U = 0.9330 (no unit)
mass 0.05 electron masses: L_min = 11.885 nm
mass 0.10 electron masses: L_min = 8.404 nm
mass 0.20 electron masses: L_min = 5.942 nm
mass 0.50 electron masses: L_min = 3.758 nm
mass 1.00 electron masses: L_min = 2.657 nm
energy 0.02 eV: L_min = 4.794 nm
energy 0.10 eV: L_min = 5.942 nm
energy 0.20 eV: L_min = 7.418 nm
energy 0.30 eV: L_min = 10.292 nm
energy 0.38 eV: L_min = 20.896 nm
barrier-top limit E = U: L_min = 1380.2 nm
allowed T0 5.0e-01: L_min = 0.624 nm
allowed T0 1.0e-02: L_min = 2.271 nm
allowed T0 1.0e-04: L_min = 4.107 nm
allowed T0 1.0e-06: L_min = 5.942 nm
allowed T0 1.0e-08: L_min = 7.777 nm
angle 0 degrees at L_min: T = 1.000e-06 (no unit)
angle 30 degrees at L_min: T = 4.419e-07 (no unit)
angle 60 degrees at L_min: T = 5.374e-08 (no unit)
fixed channel length = 5.0 nm
T at fixed length, original mass = 1.064e-05 (no unit)
minimum mass at fixed length = 0.2825 electron masses
all good
```
